# Why a Shifted Gaussian Defect Band Traps Far Less Charge: verification in Python

```python
"""
Result under test: hole trapping in a gate oxide is set by the part of a
Gaussian defect band whose trapping cost is near or below zero. Raising the
mean cost at fixed defect density suppresses trapping ever more steeply,
with logarithmic slope bounded by 1/kT.
Symbols: cost = energy to move a hole from channel Fermi level to trap (eV);
width = standard deviation of the costs (eV); kT in eV; lengths in nm;
field = e times interlayer field (eV/nm); e2 = e^2 in Gaussian form (eV nm).
Device and material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as c
from scipy.special import expit, ndtr
from scipy.optimize import brentq

e2 = c.e / (4 * np.pi * c.epsilon_0) * 1e9
hb2_2m = c.hbar**2 / (2 * c.m_e * c.e) * 1e18      # eV nm^2
kB = c.k / c.e
temperature = 400.0
kT = kB * temperature
width, cost_si, shift, rest_rise = 0.2, 0.6, 0.3, 0.4
density = 0.1                                      # nm^-3
t_il, t_hk, k_il, k_hk = 0.8, 2.0, 3.9, 20.0
field = 0.6                                        # eV/nm = 6 MV/cm
eot = t_il + t_hk * k_il / k_hk
prefactor = 4 * np.pi * e2 * density / k_il

# Quadrature over the Gaussian, in standard deviations, and over depth
s = np.linspace(-12, 12, 2401)
gauss = np.exp(-s**2 / 2) / np.sqrt(2 * np.pi) * (s[1] - s[0])
nodes, node_w = np.polynomial.legendre.leggauss(40)
depth, depth_w = t_il * (nodes + 1) / 2, t_il * node_w / 2


def fill(mean, sig=width, kt=kT):
    """Charged fraction of a Gaussian band, from its definition."""
    levels = np.asarray(mean, float)[..., None] + sig * s
    return (expit(-levels / kt) * gauss).sum(-1)


def voltage(cost, f=field, rule=fill, **kw):
    """Magnitude of threshold shift (V), stress minus rest."""
    change = rule(cost - f * depth, **kw) - rule(cost + rest_rise, **kw)
    return prefactor * np.sum(depth_w * (eot - depth) * change)


def areal(cost):
    """Trapped holes per nm^2 under stress."""
    return density * np.sum(depth_w * fill(cost - field * depth))


# Cold limit and its tail
assert abs(fill(0.42, kt=0.005) / ndtr(-0.42 / width) - 1) < 0.01
cold_tail = width / np.sqrt(2 * np.pi) * np.exp(-1 / (2 * width**2))
assert abs(fill(1.0, kt=0.005) / cold_tail - 1) < 0.05  # order (width/cost)^2

# Logarithmic slope: finite differences against averages over charged traps
def slope(u, h=1e-4):
    return -(np.log(fill(u + h)) - np.log(fill(u - h))) / (2 * h)


for u in (-0.2, 0.12, 0.42, 0.9, 2.0):
    levels = u + width * s
    weight = gauss * expit(-levels / kT)
    weight = weight / weight.sum()
    mean_empty = np.sum(weight * expit(levels / kT))
    mean_level = np.sum(weight * levels)
    assert abs(slope(u) / (mean_empty / kT) - 1) < 1e-5
    assert abs(slope(u) / ((u - mean_level) / width**2) - 1) < 1e-5
slopes = slope(np.linspace(-1, 3, 81))
assert np.all(np.diff(slopes) > -1e-6)
assert np.all(slopes <= (1 + 1e-6) / kT)

# Boltzmann regime far beyond width^2/kT
boltzmann_log = -3.0 / kT + width**2 / (2 * kT**2)
assert abs(np.log(fill(3.0)) - boltzmann_log) < 1e-6

# Electrostatic weight: finite-difference Poisson solution of the two layers
h = 0.01
n_il, n_all = round(t_il / h), round((t_il + t_hk) / h)
cell = np.where(np.arange(n_all) < n_il, k_il, k_hk) / h
matrix = (np.diag(-(cell[:-1] + cell[1:]))
          + np.diag(cell[1:-1], 1) + np.diag(cell[1:-1], -1))
sheet = 0.01                                       # charges per nm^2
for j in (20, 60):
    source = np.zeros(n_all - 1)
    source[j - 1] = -4 * np.pi * e2 * sheet
    gate = np.zeros(n_all - 1)
    gate[-1] = -cell[-1]                           # gate at 1 V, no charge
    d_charge = cell[0] * np.linalg.solve(matrix, source)[0]
    d_gate = cell[0] * np.linalg.solve(matrix, gate)[0]
    expected = 4 * np.pi * e2 * sheet * (eot - j * h) / k_il
    assert abs(d_charge / d_gate / expected - 1) < 1e-8


# Closed depth integral with first thermal correction
def closed_voltage(cost):
    def phi(z):
        return np.exp(-z * z / 2) / np.sqrt(2 * np.pi)

    def tail(z):
        return ndtr(-z)

    def first(z):
        return phi(z) - z * tail(z)

    def second(z):
        return ((1 + z * z) * tail(z) - z * phi(z)) / 2

    a = field / width
    z0, z1 = cost / width, (cost - field * t_il) / width
    cold = (((eot - t_il) * first(z1) - eot * first(z0)) / a
            + (second(z1) - second(z0)) / a**2)
    curve = (((eot - t_il) * phi(z1) - eot * phi(z0)) / a
             + (tail(z1) - tail(z0)) / a**2) / width**2
    return prefactor * cold, prefactor * (cold + (np.pi * kT)**2 / 6 * curve)


v_si, v_ge = voltage(cost_si), voltage(cost_si + shift)
cold_si, closed_si = closed_voltage(cost_si)
cold_ge, closed_ge = closed_voltage(cost_si + shift)
assert fill(cost_si + rest_rise) < 1e-5            # rest charge negligible
# Tolerances reflect the omitted fourth-order thermal term
assert abs(closed_si / v_si - 1) < 0.02
assert abs(closed_ge / v_ge - 1) < 0.04
factor = v_si / v_ge
assert factor > 10

moves = np.arange(6) * 0.1
table = np.array([voltage(cost_si + d) for d in moves])
steps = table[:-1] / table[1:]
assert np.all(np.diff(steps) > 0)

# Counter-cases: broad Gaussian, Lorentzian, and band on the charged side
y = np.linspace(-40, 40, 4001)
thermal = expit(y) * expit(-y) * (y[1] - y[0])


def thermal_average(mean, cumulative):
    v = -np.asarray(mean, float)[..., None] + kT * y
    return (cumulative(v) * thermal).sum(-1)


gamma = width * np.sqrt(2 * np.log(2))             # equal full width at half max


def fill_lorentz(mean):
    return thermal_average(mean, lambda v: 0.5 + np.arctan(v / gamma) / np.pi)


check = thermal_average(0.42, lambda v: ndtr(v / width))
assert abs(check / fill(0.42) - 1) < 1e-6
wide = 0.5
factor_wide = (voltage(cost_si, sig=wide)
               / voltage(cost_si + shift, sig=wide))
factor_lor = (voltage(cost_si, rule=fill_lorentz)
              / voltage(cost_si + shift, rule=fill_lorentz))
assert 4 * factor_wide < factor and 4 * factor_lor < factor
cost_full = -1.2
change_full = voltage(cost_full)
standing = prefactor * np.sum(depth_w * (eot - depth)
                              * fill(cost_full + rest_rise))
assert change_full < 1e-3 * standing and standing > 5 * v_si

# Finite capture time: crossing parabolas and tunnelling from the channel
attempt, barrier_ox, mass_ox, stress_time = 1e13, 4.5, 0.4, 1e3
decay = np.sqrt(mass_ox * barrier_ox / hb2_2m)
for cost in (-0.3, 0.3):
    S = 2.5
    q = brentq(lambda r: S * r**2 - S * (r - 1)**2 - cost, -3, 3)
    assert abs(S * q**2 - (S + cost)**2 / (4 * S)) < 1e-9


def timed_voltage(cost, S, time):
    """Shift after a finite stress, starting from empty traps."""
    levels = (cost - field * depth)[:, None] + width * s
    rate = attempt * np.exp(-2 * decay * depth)[:, None] * (
        np.exp(-(S + levels)**2 / (4 * S * kT))
        + np.exp(-(S - levels)**2 / (4 * S * kT)))
    part = (expit(-levels / kT) * -np.expm1(-rate * time) * gauss).sum(-1)
    return prefactor * np.sum(depth_w * (eot - depth) * part)


slow = {}
for S, time in ((2.5, 1e-3), (2.5, stress_time), (4.0, stress_time)):
    a = timed_voltage(cost_si, S, time)
    b = timed_voltage(cost_si + shift, S, time)
    slow[(S, time)] = (a, b, a / b)
assert slow[(2.5, 1e-3)][2] > factor
assert slow[(4.0, stress_time)][2] > factor

# Budget for the net Ge-to-Si shift at equal field and hole density, with a
# hard wall at the Si cap. A finite cap barrier raises the shift and, steeply,
# the suppression, so the budget gives the shift's rough size, not a factor.
holes = k_il * field / (4 * np.pi * e2)
offset, cap, k_si, k_ge = 0.5, 0.6, 11.7, 16.0


def fermi_depth(kappa, m_z, m_dos):
    """Confinement in the mean channel field, and one-subband filling."""
    mean_field = field * k_il / kappa / 2
    confinement = 2.33811 * (hb2_2m / m_z)**(1/3) * mean_field**(2/3)
    return confinement, 2 * np.pi * hb2_2m * holes / m_dos


ge_parts, si_parts = fermi_depth(k_ge, 0.2, 0.2), fermi_depth(k_si, 0.28, 0.4)
cap_drop = field * k_il / k_si * cap
net = offset - cap_drop - sum(ge_parts) + sum(si_parts)
assert 0.2 < net < 0.4


def ratio(start=cost_si, move=shift, **kw):
    return voltage(start, **kw) / voltage(start + move, **kw)


print(f"e^2 = {e2:.4f} eV nm; kT at {temperature:.0f} K = {kT:.4f} eV")
print(f"band width = {width} eV; mean cost, Si = {cost_si} eV")
print(f"band shift = {shift} eV; rise of cost at rest = {rest_rise} eV")
print(f"defect density = {density*1e21:.1e} cm^-3")
print(f"SiO2 {t_il} nm (k={k_il}); HfO2 {t_hk} nm (k={k_hk})")
print(f"equivalent thickness = {eot:.3f} nm")
print(f"SiO2 field = {field*10:.1f} MV/cm; drop = {field*eot:.3f} V")
print(f"cost lowering across SiO2 = {field*t_il:.3f} eV")
print(f"crossover cost width^2/kT = {width**2/kT:.3f} eV")
print(f"slope bound 1/kT = {1/kT:.2f} per eV")
for u in (cost_si - field*t_il, cost_si + shift - field*t_il):
    print(f"mean cost {u:.2f} eV: charged fraction {fill(u):.4f},"
          f" slope {slope(u):.2f} per eV")
for d, v in zip(moves, table):
    print(f"band moved {d:.1f} eV: threshold shift {v*1e3:.4f} mV")
print("suppression per 0.1 eV step:", " ".join(f"{r:.2f}" for r in steps))
print(f"suppression by {shift} eV = {factor:.2f}")
print(f"closed formula, hot: {closed_si*1e3:.3f}, {closed_ge*1e3:.4f} mV")
print(f"closed formula, cold: {cold_si*1e3:.3f}, {cold_ge*1e3:.4f} mV")
print(f"trapped holes, Si = {areal(cost_si)*1e14:.3e} cm^-2")
print(f"trapped holes, Ge = {areal(cost_si+shift)*1e14:.3e} cm^-2")
print(f"all defects in SiO2 = {density*t_il*1e14:.2e} cm^-2")
print(f"suppression, Gaussian width {wide} eV = {factor_wide:.2f}")
print(f"suppression, Lorentzian of equal FWHM = {factor_lor:.2f}")
print(f"charged-side band, mean cost {cost_full} eV:")
print(f"  standing offset {standing*1e3:.1f} mV,"
      f" bias-driven change {change_full*1e3:.4f} mV")
print(f"suppression at 300 K = {ratio(kt=kB*300):.2f}")
print(f"suppression at 9 MV/cm = {ratio(f=0.9):.2f}")
print(f"degeneracy 2: cost change {kT*np.log(2):.4f} eV,"
      f" suppression {ratio(cost_si+kT*np.log(2)):.2f}")
print(f"feedback: shift/oxide drop, Si = {100*v_si/(field*eot):.2f} %")
print(f"field / rough SiO2 breakdown (10 MV/cm) = {field*10/10:.2f}")
print(f"HfO2 field = {field*10*k_il/k_hk:.2f} MV/cm"
      " (rough breakdown 4 MV/cm)")
print(f"tunnelling: barrier {barrier_ox} eV, mass {mass_ox} m_e,"
      f" decay {decay:.2f} per nm")
print(f"attempt rate = {attempt:.0e} per s")
for (S, time), (a, b, r) in slow.items():
    print(f"relaxation energy {S} eV, stress {time:g} s:"
          f" {a*1e3:.3f}, {b*1e3:.4f} mV, ratio {r:.2f}")
print(f"channel holes = {holes*1e14:.2e} cm^-2")
print(f"valence offset {offset} eV; Si cap {cap} nm drops {cap_drop:.3f} eV")
print(f"Ge confinement, filling = {ge_parts[0]:.3f}, {ge_parts[1]:.3f} eV")
print(f"Si confinement, filling = {si_parts[0]:.3f}, {si_parts[1]:.3f} eV")
print("rough masses (normal, filling): Ge 0.2, 0.2; Si 0.28, 0.4 m_e")
print(f"net shift from budget, hard wall at Si cap = {net:.3f} eV,"
      f" suppression {ratio(move=net):.2f}")
print("success")
```

Printed output:

```
e^2 = 1.4400 eV nm; kT at 400 K = 0.0345 eV
band width = 0.2 eV; mean cost, Si = 0.6 eV
band shift = 0.3 eV; rise of cost at rest = 0.4 eV
defect density = 1.0e+20 cm^-3
SiO2 0.8 nm (k=3.9); HfO2 2.0 nm (k=20.0)
equivalent thickness = 1.190 nm
SiO2 field = 6.0 MV/cm; drop = 0.714 V
cost lowering across SiO2 = 0.480 eV
crossover cost width^2/kT = 1.160 eV
slope bound 1/kT = 29.01 per eV
mean cost 0.12 eV: charged fraction 0.2832, slope 5.71 per eV
mean cost 0.42 eV: charged fraction 0.0226, slope 11.30 per eV
band moved 0.0 eV: threshold shift 16.1702 mV
band moved 0.1 eV: threshold shift 6.6727 mV
band moved 0.2 eV: threshold shift 2.3478 mV
band moved 0.3 eV: threshold shift 0.6974 mV
band moved 0.4 eV: threshold shift 0.1736 mV
band moved 0.5 eV: threshold shift 0.0360 mV
suppression per 0.1 eV step: 2.42 2.84 3.37 4.02 4.82
suppression by 0.3 eV = 23.19
closed formula, hot: 16.188, 0.6748 mV
closed formula, cold: 14.559, 0.5004 mV
trapped holes, Si = 6.132e+11 cm^-2
trapped holes, Ge = 2.952e+10 cm^-2
all defects in SiO2 = 8.00e+12 cm^-2
suppression, Gaussian width 0.5 eV = 2.33
suppression, Lorentzian of equal FWHM = 2.21
charged-side band, mean cost -1.2 eV:
  standing offset 293.2 mV, bias-driven change 0.0213 mV
suppression at 300 K = 25.54
suppression at 9 MV/cm = 7.85
degeneracy 2: cost change 0.0239 eV, suppression 26.10
feedback: shift/oxide drop, Si = 2.26 %
field / rough SiO2 breakdown (10 MV/cm) = 0.60
HfO2 field = 1.17 MV/cm (rough breakdown 4 MV/cm)
tunnelling: barrier 4.5 eV, mass 0.4 m_e, decay 6.87 per nm
attempt rate = 1e+13 per s
relaxation energy 2.5 eV, stress 0.001 s: 5.255, 0.1013 mV, ratio 51.85
relaxation energy 2.5 eV, stress 1000 s: 16.171, 0.6974 mV, ratio 23.19
relaxation energy 4.0 eV, stress 1000 s: 12.046, 0.3842 mV, ratio 31.36
channel holes = 1.29e+13 cm^-2
valence offset 0.5 eV; Si cap 0.6 nm drops 0.120 eV
Ge confinement, filling = 0.235, 0.155 eV
Si confinement, filling = 0.259, 0.077 eV
rough masses (normal, filling): Ge 0.2, 0.2; Si 0.28, 0.4 m_e
net shift from budget, hard wall at Si cap = 0.326 eV, suppression 32.91
success
```
